# Why In-Phase Meanders of One-Sided Steps Grow Against Capillary Detachment

**Question.** A crystal surface cut slightly off a low-index plane is a staircase of terraces separated by atomic steps. During growth, atoms land on the terraces, diffuse and join the steps. Suppose that each step accepts atoms only from the lower terrace in front of it. If part of a step bulges forward, does it collect more atoms than a recess, and when does this surplus outweigh the tendency of a curved step to shed atoms?

**Answer.**

### Where the extra atoms come from

Let \(x\) run along the steps and \(y\) point in the direction of their advance, toward the lower terrace. In a frame moving with the mean step speed, step \(n\) lies at \(y=h_n(x)\), and the terrace in front of it has mean width \(l\). Its far side is the edge of the next step down. Atoms cannot descend there, so they are reflected. The flux \(F\) is the number of atoms landing per unit area and time, \(D\) is the adatom diffusivity, and \(\Omega\) is the area occupied by one atom.

The step absorbs atoms, so the adatom density is lowest beside it and rises toward the reflecting edge. Suppose that all steps bulge at the same \(x\). At a given \(y\) on the terrace, a point in front of a bulge is nearer to the absorbing step than a point in front of a recess. Over most of the terrace the density there is lower. Close to the reflecting edge the difference can reverse, but the net sideways flow runs toward the bulge.

This sideways motion is essential. The terrace has the same width \(l\), measured along \(y\), in front of bulge and recess. If atoms could move only along \(y\), each element of step would receive exactly the atoms landing on its own column, and bulge and recess would advance equally fast.

The neighbouring step matters too. If the next step ahead stays straight, a bulge has a shorter terrace in front of it than a recess has. That loss competes with the sideways gain, so the answer to the first question depends on what the neighbours do. The calculation below treats both cases.

### The straight train

Diffusion is taken as quasi-static: the adatom density \(c\) adjusts to the step positions before they change appreciably. Desorption, island nucleation and diffusion along the step edge are left out for now. On the terrace,

\[
D\nabla^2 c+F=0 .
\]

The step is in local equilibrium with its lower terrace. A bulge has weakly bound atoms, so its equilibrium density is raised. To first order in curvature,

\[
c=c_{\rm eq}(1+\Gamma\kappa),\qquad \Gamma=\frac{\Omega\tilde\gamma}{k_BT},
\]

where \(\tilde\gamma\) is the step stiffness, \(\Gamma\) is a capillary length, and \(\kappa\) is positive on a bulge. For small slopes \(\kappa=-h''\).

For straight steps, \(Dc_0''=-F\), with \(c_0(0)=c_{\rm eq}\) and \(c_0'(l)=0\). Integrating once from the reflecting edge gives \(c_0'=(F/D)(l-y)\). A second integration gives

\[
c_0(y)=c_{\rm eq}+\frac FD\left(ly-\frac{y^2}{2}\right).
\]

Atoms flow down the gradient into the step at the rate \(Dc_0'(0)=Fl\) per unit length. Each adds an area \(\Omega\), so the step speed is \(V=\Omega Fl\): everything that lands on the terrace is incorporated.

### The perturbed Laplace problem

Now let \(h_n=\varepsilon e^{iqx}\) and \(h_{n+1}=e^{i\varphi}h_n\), with real parts understood. The phase \(\varphi\) describes how the meander of one step is shifted relative to the next. Write \(c=c_0+c_1\) and keep terms linear in \(\varepsilon\). Since \(c_0\) already balances the deposition, the correction obeys Laplace's equation, \(\nabla^2c_1=0\).

At the absorbing step the condition holds at \(y=h_n\). Expanding about \(y=0\), and using \(\kappa=q^2h_n\),

\[
c_0'(0)h_n+c_1(0)=c_{\rm eq}\Gamma q^2h_n .
\]

With \(c_0'(0)=Fl/D\), this gives

\[
c_1(0)=A,\qquad A=\left(c_{\rm eq}\Gamma q^2-\frac{Fl}{D}\right)h_n .
\]

At the reflecting edge the normal derivative vanishes. For a curved edge it is proportional to \(\partial_yc-h_{n+1}'\partial_xc\). The second term is a product of two small quantities and drops out. Expanding the first about \(y=l\),

\[
c_0'(l)+c_0''(l)h_{n+1}+\partial_yc_1(l)=0 .
\]

Here \(c_0'(l)=0\) and \(c_0''=-F/D\), so

\[
\partial_yc_1(l)=B,\qquad B=\frac FD h_{n+1}.
\]

A function varying as \(e^{iqx}\) satisfies Laplace's equation if its \(y\)-dependence is a combination of \(\cosh qy\) and \(\sinh qy\). The combination meeting both conditions is

\[
c_1=A\,\frac{\cosh q(l-y)}{\cosh ql}+B\,\frac{\sinh qy}{q\cosh ql}.
\]

The first part equals \(A\) at the step and has no slope at the far edge; the second vanishes at the step and has slope \(B\) at the far edge. At the step,

\[
\partial_yc_1(0)=-Aq\tanh ql+\frac{B}{\cosh ql}.
\]

The gradient must be evaluated at the displaced step, which adds \(c_0''h_n=-(F/D)h_n\). Hence

\[
\frac{dh_n}{dt}=\Omega D\left[-\frac FD h_n+\partial_yc_1(0)\right]=\sigma h_n .
\]

Inserting \(A\) and \(B\), and writing \(k=ql\),

\[
\sigma=\Omega F\left[k\tanh k-1+\frac{e^{i\varphi}}{\cosh k}\right]
-\Omega Dc_{\rm eq}\Gamma q^3\tanh k .
\]

The real part of \(\sigma\) is the growth rate. The term \(k\tanh k\) is the gain of a bulge that reaches into denser adatoms. The term \(-1\) is the terrace area it has covered. The next term is the area returned when the following step moves forward as well. The last term is capillary detachment.

This law was compared with numerical solutions on the full curved terrace, for amplitude \(10^{-4}l\), \(k=0.3,1,3\), and neighbours that were in phase, straight, a quarter period shifted or in antiphase. Capillarity was either absent or had strength \(Dc_{\rm eq}\Gamma/(Fl^3)=0.3\). The largest difference in \(\sigma/\Omega F\), relative to one plus the predicted magnitude, was \(6\times10^{-8}\).

### Which bulges collect more

The phase enters the growth rate through \(\cos\varphi\) with a positive coefficient. For given \(q\), the in-phase train, \(\varphi=0\), therefore grows fastest. Its drive simplifies with the identity \((1-1/\cosh k)/\tanh k=\tanh(k/2)\):

\[
k\tanh k-1+\frac1{\cosh k}=\tanh k\left[k-\tanh\frac k2\right].
\]

Since \(\tanh(k/2)<k\) for \(k>0\), the drive is positive at every wavelength. At linear order, a bulge in an in-phase train does collect more than a recess.

If the next step is held straight, the returned area is missing and the drive is \(k\tanh k-1\). It is negative for \(k<1.20\), that is, for wavelengths longer than about \(5.2\,l\). Such a bulge collects less than a recess. The gain from reaching into denser adatoms is then outweighed by the loss of terrace.

### The long-wave limit from conservation

For \(ql\ll1\) the in-phase drive can be found without solving for \(c_1\). The density profile then follows the step, \(c\simeq c_0(y-h)\), so \(\partial_xc=-h'c_0'\). The total current along the terrace is

\[
J_x=-D\int_h^{h+l}\partial_xc\,dy
=Dh'\left[c_0(l)-c_0(0)\right].
\]

It has the sign of \(h'\) and so runs toward the bulges. Atoms that accumulate from this current must enter the step, which gives \(dh/dt=-\Omega\,\partial_xJ_x\). From the straight profile, \(c_0(l)-c_0(0)=Fl^2/2D\), and therefore

\[
\frac{dh}{dt}=-\frac{\Omega Fl^2}{2}h''=\frac{\Omega Fl^2q^2}{2}h .
\]

There is a geometric reading. Lines drawn normal to the step spread apart in front of a bulge. A strip of length \(l\) standing on a unit length of step covers

\[
\int_0^l(1+\kappa s)\,ds=l+\frac{\kappa l^2}{2}.
\]

The extra capture area \(\kappa l^2/2\), with \(\kappa=q^2h\), reproduces the same drive. In front of a recess the lines converge and the area shrinks.

Capillarity fits into the same balance. A long-wave bulge raises the density across its whole terrace by \(c_{\rm eq}\Gamma\kappa\). This drives a current \(-Dlc_{\rm eq}\Gamma\,\partial_x\kappa\) away from bulges. With \(\kappa=-h''\), its contribution to \(dh/dt\) is

\[
\Omega Dlc_{\rm eq}\Gamma\,\kappa''=-\Omega Dlc_{\rm eq}\Gamma\,h''''
=-\Omega Dlc_{\rm eq}\Gamma\,q^4h .
\]

Atoms detach from bulges, diffuse over the terrace and attach in recesses.

### Why the two sides of a step must differ

Let the descending edge leak. An atom on the upper side can now join the step below at a rate set by a length \(d\), through \(-c_0'(l)=[c_0(l)-c_{\rm eq}]/d\). Large \(d\) means a strong barrier. Write \(c_0-c_{\rm eq}=by-Fy^2/2D\). The edge condition becomes

\[
b\left(1+\frac ld\right)=\frac{Fl}{D}\left(1+\frac{l}{2d}\right),
\]

so \(b=(Fl/D)(d+l/2)/(d+l)\), and

\[
c_0(l)-c_0(0)=\frac{Fl^2}{D}\left[\frac{d+l/2}{d+l}-\frac12\right]
=\frac{Fl^2}{2D}\,\frac{d}{l+d}.
\]

The long-wave drive is reduced by the factor \(d/(l+d)\). It vanishes for \(d=0\), when both sides of a step absorb equally well: there is then no density difference across the terrace to drive the sideways current.

For \(d=0\) the cancellation holds at every wavelength at linear order. The straight profile is symmetric about mid-terrace, with slopes \(\pm Fl/2D\) at its ends. For in-phase steps the deposition-driven correction \(c_1\) is therefore \(-(Fl/2D)h\) at one end and \(+(Fl/2D)h\) at the other. It is odd about the middle, so its slope is the same at both ends. What a bulge gains from the terrace in front, it loses from the terrace behind.

### Capillarity sets the wavelength

Return to perfect one-sidedness and in-phase steps. Define the capillary number

\[
C=\frac{Dc_{\rm eq}\Gamma}{Fl^3}.
\]

The growth rate becomes

\[
\frac{\sigma}{\Omega F}=\tanh k\left[k-\tanh\frac k2-Ck^3\right].
\]

For small \(k\) the bracket is close to \(k/2\), which is positive for any \(C\). Capillarity cannot stabilize the longest waves in this model. For large \(k\) the cubic term wins.

There is a single cutoff between these regimes. It satisfies \(N(k)/k^2=C\), where \(N=1-\tanh(k/2)/k\). Since \(\tanh(k/2)/k<1/2\), we have \(N>1/2\), while

\[
k\frac{dN}{dk}=\frac{\tanh(k/2)}{k}-\frac{1}{2\cosh^2(k/2)}<\frac12 .
\]

Thus \(k\,dN/dk<2N\), which means that \(N/k^2\) falls steadily and crosses \(C\) once.

Two limits give explicit wavelengths. When capillarity is strong, \(C\gg1/8\), the important waves are long and

\[
\sigma\simeq\frac{\Omega Fl^2q^2}{2}-\Omega Dc_{\rm eq}\Gamma l\,q^4 .
\]

Setting \(\sigma=0\) gives the cutoff, and setting \(d\sigma/d(q^2)=0\) gives the fastest wave:

\[
q_c^2=\frac{Fl}{2Dc_{\rm eq}\Gamma},\qquad
q_{\max}^2=\frac{Fl}{4Dc_{\rm eq}\Gamma}=\frac{q_c^2}{2}.
\]

When capillarity is weak, \(C\ll1\), the important waves are short compared with the terrace. Then \(\tanh k\to1\), and the leading terms are \(\sigma\simeq\Omega Flq-\Omega Dc_{\rm eq}\Gamma q^3\). The step responds only to the gradient \(Fl/D\) beside it, and its neighbour is out of reach. The fastest wave has \(q_{\max}^2=Fl/(3Dc_{\rm eq}\Gamma)\).

### A worked case

Take a square-lattice bond-counting model in the regime of GaAs(001) grown by molecular-beam epitaxy. The rough inputs are a lattice spacing \(a=0.40\) nm, a diffusion barrier of 1.6 eV and a lateral bond energy \(E_b=0.24\) eV. The temperature is 900 K, so \(k_BT=0.0776\) eV. The terraces are 4 nm wide, and the flux is \(\Omega F=0.1\) monolayers per second.

With an attempt rate \(2k_BT/2\pi\hbar=3.75\times10^{13}\ \mathrm{s^{-1}}\) shared among four directions,

\[
D=\frac{a^2}{4}(3.75\times10^{13}\ \mathrm{s^{-1}})\,e^{-1.6/0.07756}
\simeq1650\ \mathrm{nm^2/s}.
\]

Moving an atom from a kink to the terrace breaks two lateral bonds, hence \(\Omega c_{\rm eq}=e^{-2E_b/k_BT}=0.00205\).

The stiffness follows from thermal kinks. A step displacement of \(j\) sites between neighbouring columns costs \(|j|E_b/2\), so its weight is \(z^{|j|}\) with \(z=e^{-E_b/2k_BT}\). Summing the geometric series gives

\[
\langle j^2\rangle=\frac{2z}{(1-z)^2}=\frac{1}{2\sinh^2(E_b/4k_BT)} .
\]

An elastic line of stiffness \(\tilde\gamma\) has mean-square displacement \(k_BTa/\tilde\gamma\) over a length \(a\). Equating this to \(a^2\langle j^2\rangle\),

\[
\tilde\gamma=\frac{2k_BT}{a}\sinh^2\frac{E_b}{4k_BT}=0.282\ \mathrm{eV/nm}.
\]

Therefore \(\Gamma=0.16\times0.2823/0.07756=0.582\) nm, and

\[
C=\frac{1646\times0.002052\times0.5823}{0.1\times4^3}=0.307 .
\]

The full growth law peaks at \(k=0.908\), a wavelength \(2\pi\times4/0.908\simeq28\) nm. At this wavelength the surplus collection drives growth at \(0.0347\ \mathrm{s^{-1}}\), and detachment removes \(0.0165\ \mathrm{s^{-1}}\), nearly half. The net rate, \(0.0182\ \mathrm{s^{-1}}\), multiplies the amplitude by \(e\) in 55 s, while 5.5 layers are deposited. Waves shorter than 18.5 nm decay.

The leading long-wave formula also gives 28 nm, but this agreement is partly fortuitous. Including the next term of the drive, \(-k^4/8\), moves the estimate to 33 nm. The following terms, \(7k^6/144\) from the drive and \(Ck^6/3\) from capillarity, act the other way. At \(k=0.908\) they add up to about 0.084, the same size as \(k^4/8\). The position of the peak depends on slopes, however, and their combined slope, 0.56, exceeds the 0.37 of \(k^4/8\): the series cut after \(k^6\) has no maximum at all. The expansion is not converging quickly here, and the full law should be used.

A meander of 1 nm amplitude at the fastest wavelength shows the competition directly. These speeds come from the full curved-terrace problem, and the mean speed is 0.400 nm/s:

| | Crest (nm/s) | Trough (nm/s) |
|---|---:|---:|
| Collection alone | 0.431 | 0.363 |
| Change by capillarity | −0.017 | +0.018 |
| Net speed | 0.415 | 0.381 |
| Collection alone, next step straight | 0.347 | 0.419 |

The crest outruns the trough even after detachment. With a straight next step, at the same wavelength and amplitude, the order is reversed, as expected for \(k<1.20\).

These speeds describe only the deterministic part of the motion. A step also wanders thermally. For a free step section of length \(L\), equipartition gives a wave of length \(\lambda\) the root-mean-square amplitude \(\lambda\sqrt{k_BT/(\pi^2\tilde\gamma L)}\). At the fastest wavelength this is about 0.9 nm for a section one wavelength long and about 0.3 nm for ten wavelengths. Seen over a single wavelength, a meander of 1 nm would therefore not yet stand out clearly from thermal motion; it shows only as a pattern coherent over many wavelengths and many steps. The free-step figure is itself rough, because a free step wanders by half a terrace width within about 15 nm and so feels its neighbours at this wavelength.

Beyond the cutoff the bulge still collects more, but this no longer saves it. At 1.2 times the cutoff wavenumber the drive is \(0.88\,\Omega F\), while the net rate is \(-0.34\,\Omega F\).

### What the real surface changes

Among the omitted effects sized here, the leaky descending edge is the largest. A rough extra barrier of 0.2 eV gives \(d=a(e^{0.2/k_BT}-1)=4.9\) nm, comparable with the terrace width. The long-wave drive falls to 0.55 of its one-sided value. With the other parameters fixed, the fastest wavelength rises from 28 to 37 nm and the growth time from 55 to 167 s. The long-wave law accounts for both changes approximately: the wavelength varies as the drive to the power \(-1/2\), and the growth time as its power \(-2\), which would give 37 nm and 182 s. These figures assume instant attachment from the lower terrace. Since atoms are incorporated only at kinks, about three sites apart here, an attachment length of roughly 0.2 to 0.4 nm on both sides is more realistic. It barely changes the one-sided result (57 to 58 s) but moves the leaky case to 38 to 39 nm and 184 to 203 s.

The other corrections are smaller for these inputs. In the bond-counting model, the row of sites beside the step carries about 10% of the long-wave smoothing current. It is already one of the ten rows that make up the terrace width, so equilibrium edge diffusion adds little in this model. The model has no extra barrier for rounding a kink; where such a barrier exists, it drives a non-equilibrium current along the edge that can cause meandering and set its wavelength by itself. The entropic repulsion between steps, which arises because they cannot cross, adds a few per cent to the stiffness; elastic repulsion is not included. Desorption, with a rough barrier of 2.5 eV, removes about 0.9% of the deposited atoms. Step motion during diffusion matters little because two ratios are small: \(Vl/D=0.001\), and the equilibrium coverage swept up by the advancing step, \(\Omega c_{\rm eq}=0.002\).

Island nucleation needs more care. Let \(S\) be the excess density relative to \(c_{\rm eq}\), and \(\beta\) the step free energy per unit length, about 0.22 eV/nm in this model. A round island of radius \(r\) costs \(2\pi r\beta-\pi r^2k_BT\ln(1+S)/\Omega\). The maximum of this cost, \(\pi\Omega\beta^2/[k_BT\ln(1+S)]\), is the nucleation barrier. The largest \(S\) on the terrace is 0.24, which gives a barrier of \(18\,k_BT\). The corresponding critical island is 4.2 nm across, slightly wider than the terrace itself, so the estimate is only a rough guide. Take the largest \(S\) everywhere, and let islands form at the rate \((Dc/\Omega)e^{-B}\) per unit area, where \(c=c_{\rm eq}(1+S)\) and \(B\) is the barrier divided by \(k_BT\). This gives roughly 0.002 islands per layer on a terrace section one wavelength long. Within this rough estimate, growth by step flow is a consistent assumption.

That conclusion is sensitive to the inputs. Raising the diffusion barrier by 0.1 eV shortens the fastest wavelength to 14 nm in the one-sided model. It also raises the relative excess density by \(e^{0.1/0.07756}=3.6\), to about 0.86. The nucleation barrier varies as \(1/\ln(1+S)\) and drops to about \(6\,k_BT\). The critical island would then hold only about ten atoms, too few for the continuum formula to be reliable. Taken at face value, the same formula gives tens of islands per layer on a section one wavelength long. Step flow is therefore doubtful in this case, although the estimate is too rough to settle it, and the 14 nm figure rests on assuming that no islands form.

The flux matters in a similar way. Ten times the flux, with all else fixed, would give \(S\simeq2.4\). The continuum formula would then put the critical island at about three atoms, where it no longer applies, and step flow could not be taken for granted. Real GaAs also has arsenic kinetics, a reconstructed surface and direction-dependent diffusion, whose effects are not sized here. The result is therefore a scale of tens of nanometres for this model, not a predicted wavelength for a particular wafer. The numerical output lists the underlying values.

## Table of computed values

```
Largest scaled error of growth law: 5.65e-08
Temperature: 900 K
Thermal energy kT: 0.07756 eV
Lattice spacing: 0.4 nm
Step height: 0.28 nm
Terrace width l: 4 nm
Miscut angle: 4.004 degrees
Flux Omega*F: 0.1 monolayers/s
Diffusion barrier: 1.6 eV
Lateral bond energy: 0.24 eV
Attempt rate 2kT/h: 3.751e+13 1/s
Diffusivity D: 1646 nm^2/s
Equilibrium coverage Omega*c_eq: 0.002052
Step stiffness: 0.2823 eV/nm
Capillary length Gamma: 0.5823 nm
Capillary number D c_eq Gamma/(F l^3): 0.3073
Mean step speed: 0.4 nm/s
Fastest k = q l: 0.9076
Fastest wavelength: 27.69 nm
Same, leading long-wave estimate: 27.87 nm
Same, with next drive term: 33.05 nm
Cutoff wavelength: 18.54 nm
Drive at fastest k: 0.03474 1/s
Capillary decay at fastest k: 0.01654 1/s
Net growth rate: 0.0182 1/s
Growth time (factor e): 54.94 s
Layers deposited in that time: 5.494
Antiphase growth rate: -0.1206 1/s
Drive/(Omega F) at 1.2 cutoff k: 0.8841
Net rate/(Omega F) at 1.2 cutoff k: -0.3401
Meander amplitude: 1 nm
Crest speed, collection only: 0.4313 nm/s
Trough speed, collection only: 0.3629 nm/s
Crest speed change by capillarity: -0.01671 nm/s
Trough speed change by capillarity: 0.01768 nm/s
Crest speed, net: 0.4146 nm/s
Trough speed, net: 0.3806 nm/s
Crest collection, straight next step: 0.3467 nm/s
Trough collection, straight next step: 0.419 nm/s
Descending-edge extra barrier: 0.2 eV
Edge-barrier length d: 4.872 nm
Long-wave drive factor d/(l+d): 0.5492
Fastest wavelength, leaky edge: 37.12 nm
Growth time, leaky edge: 166.7 s
Edge diffusion / terrace smoothing: 0.1
Largest supersaturation: 0.2368
Critical island radius: 2.098 nm
Island nucleation barrier: 18.38 kT
Islands per layer per wavelength (rough): 0.00189
Desorption barrier: 2.5 eV
Desorbed / deposited atoms: 0.008923
Step motion during diffusion, V l/D: 0.0009718
Step repulsion / stiffness: 0.02329
Gibbs-Thomson exponent at crest: 0.02998
Fastest wavelength, diffusion barrier +0.1 eV: 13.98 nm
Growth time, diffusion barrier +0.1 eV: 17.9 s
```
